# Threshold laws for detachment and ionisation, with the s-wave cusp

## 1. Premises and conventions

Atomic units: $\hbar=m_e=e=4\pi\varepsilon_0=1$. The nucleus is fixed and spin–orbit splitting is omitted.

- $E=k^2/2$ is the energy of the outgoing electron above the threshold of its own channel.
- $\omega$ is the photon energy, $\alpha_{\rm fs}$ the fine-structure constant, $\alpha_p$ the polarisability of the residual atom.
- The radial function $u(r)$ ($r$ times the radial wavefunction) obeys
$$u''+\Big[k^2-\frac{l(l+1)}{r^2}-U(r)\Big]u=0,\qquad V=\frac{U}{2} \text{ real, local, energy-independent.}$$
- $S(r)$ is the projection of (dipole operator acting on the initial state) onto the target state and the angular function of the channel. It is real and decays exponentially.

Final states are normalised per unit energy. A wave $\sqrt{2/\pi}\,\sin(kr+\dots)$ is normalised per unit $k$; since $dk/dE=1/k$, normalisation per unit energy requires
$$u_E\to\sqrt{\frac{2}{\pi k}}\,\sin(kr+\dots).$$
The golden rule then gives
$$\sigma=4\pi^2\alpha_{\rm fs}\,\omega\,\Big|\int_0^\infty u_E\,S\,dr\Big|^2 .\tag{1}$$

**Strategy.** Let $\varphi$ be the regular solution fixed by $\varphi\to r^{l+1}/(2l+1)!!$ at $r\to0$. Neither the equation nor this condition contains $k$ except through $k^2$, so $\varphi$ is analytic in $k^2$ at each $r$. Because $S$ decays exponentially, $D=\int\varphi S\,dr$ is analytic in $k^2$ near $k=0$. The threshold law therefore sits in the factor that converts $\varphi$ to $u_E$.

## 2. Short-range forces

Premise: $V=0$ for $r>r_0$. With spherical Bessel functions $j_l,y_l$, define
$$f=k^{-l-1}\,kr\,j_l(kr),\qquad g=-k^{l}\,kr\,y_l(kr).$$
Both have power series in $k^2$ at fixed $r$, starting with $r^{l+1}/(2l+1)!!$ and $(2l-1)!!\,r^{-l}$. From these leading terms,
$$fg'-f'g=-1 .\tag{2}$$

Outside $r_0$ write $\varphi=af+bg$. By (2),
$$a=\varphi'g-\varphi g',\qquad b=\varphi f'-\varphi' f\qquad\text{at } r=r_0,$$
so $a$ and $b$ are real and analytic in $k^2$.

At large $r$, $kr\,j_l\to\sin(kr-l\pi/2)$ and $-kr\,y_l\to\cos(kr-l\pi/2)$. The amplitude of $\varphi$ is then
$$k^{-l-1}\sqrt{a^2+b^2k^{4l+2}} .$$
Rescaling it to $\sqrt{2/(\pi k)}$ gives
$$|u_E|^2=\frac{2}{\pi}\,\frac{k^{2l+1}}{a^2+b^2k^{4l+2}}\,|\varphi|^2 .\tag{3}$$

Insert (3) in (1). If $a(0)\ne0$ (no zero-energy resonance) and $D(0)\neq0$,
$$\boxed{\;\sigma=8\pi\alpha_{\rm fs}\,\omega\,\frac{D(0)^2}{a(0)^2}\,k^{2l+1}\,[1+O(k^2)]\;\propto E^{\,l+1/2}\;}\tag{4}$$

If several $l$ are allowed, the smallest power of $k$ dominates as $k\to0$, so $l$ is the lowest allowed outgoing wave whose amplitude does not vanish.

## 3. Polarisation tail

Premise: for $r>r_0$ the potential is $V=-\alpha_p/(2r^4)$, kept to first order in $\alpha_p$. Then $U=-\alpha_p/r^4$.

**Variation of parameters.** Let $\varphi=a(r)f+b(r)g$ with $a'f+b'g=0$. The radial equation then requires $a'f'+b'g'=U\varphi$. Solving with (2),
$$a'=g\,U\varphi,\qquad b'=-f\,U\varphi .\tag{5}$$

With $a_0,b_0$ the values at $r_0$, first order gives
$$a(\infty)=a_0-\alpha_p a_0\int_{r_0}^\infty\frac{fg}{r^4}\,dr-\alpha_p b_0\int_{r_0}^\infty\frac{g^2}{r^4}\,dr .\tag{6}$$

**First integral.** Set $x=kr$ and $P(x)=-x^2j_ly_l$, so that $fg=P(kr)/k$. The series
$$j_l=\frac{x^l}{(2l+1)!!}\Big[1-\frac{x^2}{2(2l+3)}+\dots\Big],\qquad -y_l=\frac{(2l-1)!!}{x^{l+1}}\Big[1+\frac{x^2}{2(2l-1)}+\dots\Big]$$
multiply to
$$P=\frac{x}{2l+1}\,[1+cx^2+\dots],\qquad c=\frac{1}{2(2l-1)}-\frac{1}{2(2l+3)}=\frac{2}{(2l-1)(2l+3)} .$$
Hence
$$\int_{r_0}^\infty\frac{fg}{r^4}dr=k^2\int_{kr_0}^\infty\frac{P}{x^4}dx=\frac{1}{2(2l+1)r_0^2}-\frac{c}{2l+1}\,k^2\ln k+O(k^2).$$
The logarithm comes from the term $cx^3$ in $P$, which leaves $1/x$ in the integrand.

**Second integral.** The integrand is $k^{2l+3}x^{-4}(x\,y_l)^2\,dx$, and $(x\,y_l)^2$ is even in $x$. No $1/x$ term arises, hence no logarithm. The non-analytic part is of order $k^{2l+3}$.

**The coefficient $b$.** For $l=0$, $b(\infty)$ stays finite, so $b^2k^2=O(k^2)$. For $l\ge1$, (5) adds a term of order $k^{1-2l}$ to $b$, so $b^2k^{4l+2}$ is at most $O(k^4)$. Neither case yields $k^2\ln k$.

Dividing $a(\infty)$ by its threshold value,
$$\frac{a(\infty)}{a(\infty)|_{k=0}}=1+\frac{2\alpha_p k^2\ln k}{(2l-1)(2l+1)(2l+3)}+O(k^2).$$
Since $\sigma\propto k^{2l+1}/a^2$,
$$\boxed{\;\sigma\propto k^{2l+1}\Big[1-\frac{4\alpha_p\,k^2\ln k}{(2l-1)(2l+1)(2l+3)}+O(k^2)\Big]\;}\tag{7}$$

For $l=0$ the bracket is $1+\frac{4}{3}\alpha_pk^2\ln k+O(k^2)$. Here $k$ is in atomic units; another unit of length inside the logarithm changes the $O(k^2)$ term. The leading Wigner power is unaltered.

## 4. Attractive Coulomb tail

Premise: $V=-Z/r$ with $Z>0$ for $r>r_0$. Define $Q=\kappa_C^2=k^2+2Z/r$.

**Uniform WKB form.** Treat $l(l+1)/r^2$ as part of the error. The Liouville–Green theorem bounds the relative error of
$$u_E\simeq\sqrt{\frac{2}{\pi\kappa_C}}\,\sin\Big(\int^r\kappa_C\,dr'+\theta\Big)\tag{8}$$
for $r>R$ through the integral over $r>R$ of
$$\frac{1}{4\sqrt Q}\left|\frac{5}{4}\Big(\frac{Q'}{Q}\Big)^2-\frac{Q''}{Q}\right|+\frac{l(l+1)}{r^2\sqrt Q}.$$
For every $k\ge0$: $|Q'/Q|\le1/r$, $Q''/Q\le2/r^2$ and $Q^{-1/2}\le\sqrt{r/2Z}$. The integral is therefore at most
$$\big[1+l(l+1)\big]\frac{2}{\sqrt{2ZR}},$$
which does not depend on $k$.

**Normalisation.** For $k>0$, $\kappa_C\to k$ at infinity, so (8) has the energy-normalised amplitude. Write $\varphi=B\,u_E$. Reading $B$ from $\varphi$ and $\varphi'$ at $r=R$,
$$B^2=\frac{\pi}{2}\Big[\kappa_C\varphi^2+\frac{1}{\kappa_C}\Big(\varphi'+\frac{\kappa_C'}{2\kappa_C}\varphi\Big)^2\Big]_{R}\,\big[1+O(R^{-1/2})\big].$$
At fixed $R$ the first bracket is continuous in $k^2$ down to $k=0$. It is positive there, because $\varphi$ and $\varphi'$ do not vanish together. Taking $k\to0$ and then $R\to\infty$, $B^2$ tends to a finite positive limit. Therefore
$$\boxed{\;\sigma(E\to0^+)=4\pi^2\alpha_{\rm fs}\,\omega\,\frac{D(0)^2}{B(0)^2}\quad\text{finite for every } l\;}\tag{9}$$
and non-zero whenever $D(0)\ne0$. The centrifugal barrier changes the value of the limit, not the power of $E$.

**Pure Coulomb case.** If $V=-Z/r$ at all $r$, the normalised zero-energy solution is
$$u_0=\sqrt{2r}\,J_{2l+1}\big(\sqrt{8Zr}\big).$$
It solves the radial equation at $k=0$, and the Bessel asymptotics give it the amplitude in (8) with $\kappa_C=\sqrt{2Z/r}$. Near the origin
$$u_0^2\to\frac{4^{\,l+1}Z^{2l+1}}{[(2l+1)!]^2}\,r^{2l+2},$$
with a non-zero coefficient for every $l$.

## 5. Opening of an s-wave channel: the cusp

**Channels.** Li$^-$ starts in a singlet S state of even parity; one photon leads to a singlet P state of odd parity.

- Li in its ground state, an s state: parity and $L=1$ require $l=1$. This is channel 1, already open.
- Li(2p): odd target parity requires even $l$, and $L=1$ allows $l=0$ and $l=2$. By (4) the s wave opens as $k$ and the d wave as $k^5$.

Keep channel 1 and the s wave, channel 2. Premise: for $r>r_0$ all potentials and couplings vanish. From here $E=k^2/2$ is measured from the Li(2p) threshold; below it, $k^2=-\kappa^2$ with $\kappa>0$.

**Two regular solutions.** In channel 2 take $f=\sin(kr)/k$ and $g=\cos kr$. In channel 1, with wave number $k_1$, take $f_1=k_1r\,j_1(k_1r)/\sqrt{k_1}$ and $g_1=-k_1r\,y_1(k_1r)/\sqrt{k_1}$. These are smooth in $E$ at the opening of channel 2. Both pairs have Wronskian $-1$. Outside $r_0$ choose

| | channel 1 | channel 2 |
|---|---|---|
| $A$ | $f_1+K_{11}g_1$ | $m\,g$ |
| $B$ | $m\,g_1$ | $f+M_{22}\,g$ |

The choice requires an invertible matrix of $f$-coefficients at threshold, the two-channel form of $a(0)\neq0$. The coefficients are then real and analytic in $E$. The same $m$ appears twice because the sum over channels of the Wronskians of $A$ and $B$ vanishes for a real symmetric potential matrix.

Let $d_A\ne0$ and $d_B$ be the real dipole integrals of $A$ and $B$, and set $\rho=d_B/d_A$ and $K_{11}=\tan\delta$. Terms linear in $k$ or $\kappa$ need these quantities at $E=0$.

**Channel 1 below threshold.** Channel 2 must decay as $e^{-\kappa r}=g-\kappa f$. For the combination $A+\beta B$ this means $\beta=-\kappa(m+\beta M_{22})$, so
$$\beta=-\frac{\kappa m}{1+\kappa M_{22}},\qquad K=K_{11}+\beta m .$$
Channel 1 then carries $f_1+Kg_1$. Let $\sigma_0$ be $\sigma_1$ at the opening. Normalising the channel-1 wave,
$$\frac{\sigma_1}{\sigma_0}=(1+K_{11}^2)\,\frac{|1+\beta\rho|^2}{|1-iK|^2}.\tag{10}$$

**Channel 1 above threshold.** The state with unit incident wave in channel 1 has $e^{ikr}=g+ikf$ in channel 2. This is the same condition with $\kappa\to-ik$. The incident part of $f_1+Kg_1$ is proportional to $1-iK$, so (10) holds again. The photodetachment final state is the complex conjugate of this state, which leaves the modulus unchanged.

**Linear terms.** Use $\beta\simeq-\kappa m$ and
$$\frac{1-iK}{1-iK_{11}}\simeq1+i\kappa m^2\cos\delta\,e^{i\delta}.$$
Define
$$w=m\cos\delta,\qquad v=\frac{\rho}{\cos\delta}-m\sin\delta .$$

- Below ($\kappa$ real): the numerator of (10) contributes $-2\kappa m\rho$, the denominator $+2\kappa m^2\sin\delta\cos\delta$. The sum is $-2\kappa wv$.
- Above ($\kappa=-ik$): the numerator has no linear term, the denominator contributes $-2kw^2$.

**Channel 2.** Take $B+\gamma A$ with an outgoing wave $\propto g_1+if_1$ in channel 1. Then $\gamma=i(m+\gamma K_{11})$, so
$$\gamma=\frac{im}{1-iK_{11}}=im\cos\delta\,e^{i\delta}.$$
Channel 2 carries $f+Xg$ with $X=M_{22}+\gamma m$. Its incident amplitude is $|1-ikX|/k$ relative to a unit sine, and the normalisation used in channel 1 calls for $1/\sqrt k$. Thus
$$\frac{\sigma_2}{\sigma_0}=(1+K_{11}^2)\,\frac{k\,|\rho+\gamma|^2}{|1-ikX|^2}\simeq k\,(v^2+w^2),\tag{11}$$
because $|\rho+\gamma|^2=(\rho-m\sin\delta\cos\delta)^2+m^2\cos^4\delta=(v^2+w^2)\cos^2\delta$.

**Result.**
$$\boxed{\;
\begin{aligned}
E<0:&\quad \sigma_1=\sigma_0(1-2\kappa wv)\\
E>0:&\quad \sigma_1=\sigma_0(1-2kw^2),\quad \sigma_2=\sigma_0\,k(v^2+w^2)
\end{aligned}\;}\tag{12}$$
to first order in $\kappa$ or $k$. Since $\kappa,k=\sqrt{2|E|}$, the slope $d\sigma_1/dE$ diverges at the opening from above if $w\neq0$, and from below if $wv\ne0$. This is the cusp. Just above the opening $\sigma_1$ falls when $w\ne0$; just below, the sign of $wv$ decides between a peak ($wv>0$) and a rounded step ($wv<0$). The total above threshold is $\sigma_0[1+k(v^2-w^2)]$.

## 6. Illustration: Li$^-$ at the Li(2p) opening

The channels are those of Li$^-$. All coupling parameters are assumed, so the numbers belong to the two-channel model. In atomic units assume $K_{11}=0.5$, $m=1$, $\rho=3$, $M_{22}=5$. They give $w=0.894$ and $v=2.91$.

At $|E|=1$ meV on either side of the opening, $k$ or $\kappa$ equals $\sqrt{2|E|}=0.00857$ atomic units. The linear law (12) and the full expressions (10) and (11) give:

| quantity | linear law | full expression |
|---|---|---|
| $\sigma_1/\sigma_0$, below | 0.9554 | 0.9575 |
| $\sigma_1/\sigma_0$, above | 0.9863 | 0.9852 |
| $\sigma_2/\sigma_0$, above | 0.0793 | 0.0781 |
| total$/\sigma_0$, above | 1.0656 | 1.0633 |

Channel 1 has a peak at the opening, because $wv>0$. The total is larger at this energy above the opening than at the opening itself, because the new s wave adds more than channel 1 loses.

Adding a polarisation tail in channel 2 with an assumed $\alpha_p=100$ atomic units, the logarithmic term of (7) for $l=0$ is
$$\frac{4}{3}\,\alpha_p\,k^2\ln k=−0.0466$$
relative to the leading $\sigma_2\propto E^{1/2}$.